# Notes: how much warming can 1 T buy in a La(Fe,Si)$_{13}$ hydride?

**Model and conventions.** I treat a model hydride LaFe$_x$Si$_{13-x}$H$_y$ with $x$ = 11.5 and $y$ = 1.5, so a formula unit has $N = 14 + y$ = 15.5 atoms. All extensive quantities ($S$, $M$, $C$, $G$) are per formula unit. The pressure is fixed, $H$ is the internal field, and I write $b = \mu_0 H$ = 1 T for its final value.

My model parameters are:

- an assumed moment of $p$ = 2 $\mu_B$ per Fe atom, so the saturation moment is $M_s = x p \mu_B$;
- an assumed heat capacity of 3 $k_B$ per atom, constant over the temperatures crossed;
- an assumed sharp transition without hysteresis at $T_t(H)$, from moment $M_s$ below to zero above, with constant slope $\sigma = dT_t/d(\mu_0 H) > 0$.

An adiabatic field change takes the solid from $T_1$ to $T_2 = T_1 + \Delta T$. I use the logarithmic mean

$$T = \frac{T_2 - T_1}{\ln(T_2/T_1)},$$

and set it to 300 K.

## Wrong attempt (the answer below is false)

I start at the zero-field transition, $T_1 = T_t(0)$, fully in the nonmagnetic phase. I want to end at the in-field transition, fully ferromagnetic, so $\Delta T = \sigma b$.

Equal Gibbs energies along the transition line give the Clausius–Clapeyron relation for the latent entropy, $\Delta s = M_s/\sigma$. At constant total entropy it all goes into warming:

$$\frac{M_s}{\sigma} = C\ln\frac{T_2}{T_1} = \frac{C\,\Delta T}{T}.$$

With $\sigma = \Delta T/b$ this becomes $\Delta T^2 = T M_s b/C$. Then I write:

> The moment sits on Fe, so $C = 3k_B x$. **(wrong)**

The iron content cancels, and I get

$$\Delta T_{\text{wrong}} = \sqrt{\frac{T p\mu_B b}{3k_B}},$$

which is 11.6 K, at a supposed optimal slope of 11.6 K/T.

## The symptom

My answer contains neither $N$ nor $x$. Suppose I add atoms that carry heat capacity but no moment. The same latent entropy then has more atoms to warm, yet my formula returns the same $\Delta T$.

The entropy account shows the gap. At the supposed slope, the transition releases $M_s/\sigma$ = 1.33 $k_B$ per formula unit. Warming all $N$ atoms by the claimed amount takes $3Nk_B\,\Delta T_{\text{wrong}}/T$ = 1.80 $k_B$. The transition cannot pay for it.

## The faulty line

It is $C = 3k_B x$. The moment is counted over Fe atoms, but the temperature is shared by La, Fe, Si and H alike. Since $M_s$ belongs to a whole formula unit, $C$ must too:

$$C = 3k_B N .$$

Counting both per unit volume would leave $M_s/C$ unchanged. Counting them over different sets of atoms does not.

## Mended derivation

**Sum rule.** I go back to $dG = -S\,dT - \mu_0 M\,dH$ at fixed pressure. Integrating over field at fixed temperature $\theta$,

$$G(\theta,H) - G(\theta,0) = -\mu_0\int_0^H M(\theta,H')\,dH'.$$

The temperature derivative of the left side is $-\Delta S(\theta)$, where $\Delta S(\theta) = S(\theta,H) - S(\theta,0)$. I integrate it from zero temperature upwards. $G$ is continuous through the transition, and $M$ vanishes at high temperature, so the lower limit alone contributes:

$$\int_0^\infty (-\Delta S)\,d\theta = \mu_0\int_0^H M(0,H')\,dH' \le M_s b .$$

In this model $\Delta S \le 0$ at every temperature, so the left side is also $\int|\Delta S|\,d\theta$.

**Upper bound.** Now I drop the sharp transition and keep three premises: $M(0,H') \le M_s$, $\Delta S \le 0$ everywhere, and an entropy at fixed field that rises by at least $C\,d\theta/\theta$ between $T_1$ and $T_2$. Adiabatic conditions mean $S(T_1,0) = S(T_2,H) = S^*$. For $T_1 \le \theta \le T_2$,

$$S(\theta,0) \ge S^* + C\ln\frac{\theta}{T_1}, \qquad S(\theta,H) \le S^* - C\ln\frac{T_2}{\theta}.$$

When I subtract, $\theta$ drops out:

$$-\Delta S(\theta) \ge C\ln\frac{T_2}{T_1} = \frac{C\,\Delta T}{T}.$$

The window has width $\Delta T$, so its area is at least $C\,\Delta T^2/T$. The sum rule caps that area at $M_s b$. Therefore

$$\boxed{\Delta T \le \Delta T_{\max} = \sqrt{\frac{T\mu_0 M_s H}{C}}}$$

**Optimal slope.** Back in the sharp-transition model, I start at $T_1 = T_t(0)$ in the nonmagnetic phase. There are two possible ends. If the latent entropy is more than enough, the solid stops in two-phase coexistence at $T_t(H)$. If not, it converts completely. Hence

$$\Delta T(\sigma) = \min\left[\sigma b,\; T_1\left(e^{M_s/(\sigma C)} - 1\right)\right].$$

The first entry rises with $\sigma$ and the second falls, so the maximum lies where they meet. There $M_s/\sigma = C\ln(T_2/T_1)$ and $\Delta T = \sigma b$, which together give $C\,\Delta T^2/T = M_s b$. The bound is reached, at

$$\sigma_{\text{opt}} = \frac{\Delta T_{\max}}{\mu_0 H}.$$

## Size of the error at 1 T

With all atoms counted, $\Delta T_{\max}$ = 9.98 K and $\sigma_{\text{opt}}$ = 9.98 K/T. The process runs from 295.0 K to 305.0 K.

| | Fe atoms counted (wrong) | all atoms counted |
|---|---|---|
| $C$ per formula unit, in $k_B$ | 34.5 | 46.5 |
| $\Delta T_{\max}$, in K | 11.6 | 9.98 |
| optimal slope, in K/T | 11.6 | 9.98 |

At the same $T$, the slip multiplies both the bound and the slope by

$$\frac{\Delta T_{\text{wrong}}}{\Delta T_{\max}} = \sqrt{\frac{N}{x}},$$

here 1.16. I had overstated the warming by 1.61 K, or 16.1 percent.

The sum rule confirms the direction. The false warming would need an area $C\,\Delta T_{\text{wrong}}^2/T$ of 1.79 meV per formula unit, while the field supplies at most $M_s b$ = 1.33 meV.

The slip also spoils the design. If I keep $T_t(0)$ at 295.0 K but tune the model hydride to the wrong slope, conversion is complete and the warming from $T_t(0)$ is 8.58 K. That is less than the 9.98 K available at the correct slope: the transition moves further in the field, but its latent entropy is too small to carry the whole solid along.